# Why equal phonon factors make zero-field electrons heat without limit: a numerical check

```python
"""
Result under test: electrons at zero field in a parabolic band exchange quanta
hw with a lattice at temperature T.  Absorption factor N and emission factor
N+1 lead to Maxwellian weights.  One common factor M for both leads to flat
occupation, hence endless heating: E**1.5 becomes exponentially distributed
with mean (9/4) A M hw**2 t.
Symbols: E electron energy (eV), hw phonon energy (eV), kT thermal energy (eV),
A rate constant (1/ps/sqrt(eV)), N Bose number, t time (ps).
A ladder is the set of energies offset + n*hw reached by phonon jumps.
Material parameters are rough silicon-like values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import gamma
from scipy.stats import kstest, gamma as gamma_law

rng = np.random.default_rng(12345)
hbar, q_e, m_e = const.hbar, const.e, const.m_e
T = 300.0
kT = const.k * T / q_e
hw = 0.060
omega = hw * q_e / hbar
density = 2330.0
coupling_eV_cm = 8.0e8
coupling = coupling_eV_cm * 100 * q_e
m_long, m_trans = 0.92, 0.19
m_dos = (m_long * m_trans**2) ** (1 / 3)
mass = m_dos * m_e
A = (coupling**2 * mass**1.5 / (np.sqrt(2) * np.pi * density * omega * hbar**3)
     * np.sqrt(q_e) * 1e-12)
N = 1 / np.expm1(hw / kT)

# Phonon factors from thermal averages of oscillator matrix elements
levels = np.arange(200)
lower = np.diag(np.sqrt(levels[1:]), 1)
weights = np.exp(-levels * hw / kT)
weights /= weights.sum()
absorb_average = np.sum((lower**2).sum(axis=0) * weights)
emit_average = np.sum((lower.T**2).sum(axis=0) * weights)
assert abs(absorb_average - N) < 1e-10
assert abs(emit_average - N - 1) < 1e-10

# Golden-rule rate from explicit states of an ellipsoidal valley in a box
box = 100e-9
nx = np.arange(-85, 86)[:, None, None]
ny = np.arange(-40, 41)[None, :, None]
nz = np.arange(-40, 41)[None, None, :]
box_energy = ((hbar * 2 * np.pi / box) ** 2 / (2 * m_e * q_e)
              * (nx**2 / m_long + (ny**2 + nz**2) / m_trans))
count = np.count_nonzero((box_energy > 0.95) & (box_energy < 1.05))
element_squared = hbar * coupling**2 / (2 * density * box**3 * omega)
box_rate = 2 * np.pi / hbar * element_squared * count / (0.1 * q_e) * 1e-12
# The tolerance allows for the discrete states of the finite box.
assert abs(box_rate / A - 1) < 0.015


def generator(energy, quantum_steps, absorb, emit, rate=A, dos=np.sqrt):
    """Matrix G in dp/dt = G p for jumps of one phonon energy."""
    matrix = np.zeros((energy.size, energy.size))
    low = np.arange(energy.size - quantum_steps)
    high = low + quantum_steps
    matrix[high, low] = rate * absorb * dos(energy[high])
    matrix[low, high] = rate * emit * dos(energy[low])
    return matrix - np.diag(matrix.sum(axis=0))


def stationary(matrix):
    system = matrix.copy()
    system[-1] = 1.0
    right = np.zeros(len(matrix))
    right[-1] = 1.0
    return np.linalg.solve(system, right)


# Correct factors: Maxwell weights on each separately conserved ladder
ladder_means = []
for offset in (0.005, 0.030):
    E = offset + hw * np.arange(30)
    p = stationary(generator(E, 1, N, N + 1))
    maxwell = np.sqrt(E) * np.exp(-E / kT)
    maxwell /= maxwell.sum()
    assert np.max(np.abs(p - maxwell)) < 1e-10
    ladder_means.append(E @ p)
assert abs(ladder_means[0] - ladder_means[1]) > 0.001

# Equal factors in a capped band: equal occupation of every state
band_top = 3.0
E = hw * (np.arange(round(band_top / hw)) + 0.5)
p = stationary(generator(E, 1, N, N))
occupation = p / np.sqrt(E)
assert np.ptp(occupation) / occupation.mean() < 1e-8
capped_mean = E @ p
assert abs(capped_mean / (0.6 * band_top) - 1) < 0.01

# Mean power at high energy from short-time evolution
E = 0.040 + hw * np.arange(60)
start = 16
E_start = E[start]
dt = 0.01


def short_time_power(absorb, emit):
    p_short = expm(generator(E, 1, absorb, emit) * dt)[:, start]
    return (E @ p_short - E_start) / dt


power_wrong = short_time_power(N, N)
power_right = short_time_power(N, N + 1)
assert abs(power_wrong / (A * N * hw**2 / np.sqrt(E_start)) - 1) < 0.02
formula_right = A * hw * (N * np.sqrt(E_start + hw)
                          - (N + 1) * np.sqrt(E_start - hw))
assert abs(power_right / formula_right - 1) < 0.01
scan = np.linspace(0, 10, 20001)
scan_power = np.sqrt(scan + hw) - np.sqrt(np.maximum(scan - hw, 0))
assert np.all(scan_power >= hw / np.sqrt(scan + hw) - 1e-12)

# Late-time law, with energy in units of hw and rate constant one
E = np.arange(400) + 0.5
jump = expm(100 * generator(E, 1, 1, 1, rate=1.0))
p_early = jump[:, 0]
p_late = jump @ p_early
u = E**1.5
u_slope = (u @ p_late - u @ p_early) / 100
u_ratio = (u**2 @ p_late) / (u @ p_late) ** 2
mean_ratio = (E @ p_late) / (gamma(5 / 3) * (2.25 * 200) ** (2 / 3))
# Tolerances allow for the finite ratio of hw to the mean energy.
assert abs(u_slope / 2.25 - 1) < 0.01
assert abs(u_ratio / 2 - 1) < 0.02
assert abs(mean_ratio - 1) < 0.02


def monte_carlo(initial, absorb, emit, stops):
    energy = initial.copy()
    means, errors, now = [], [], 0.0
    for stop in stops:
        clock = np.full(energy.size, now)
        active = np.arange(energy.size)
        while active.size:
            e = energy[active]
            up = A * absorb * np.sqrt(e + hw)
            total = up + A * emit * np.sqrt(np.maximum(e - hw, 0))
            clock[active] += rng.exponential(1 / total)
            alive = clock[active] < stop
            active = active[alive]
            go_up = rng.random(active.size) * total[alive] < up[alive]
            energy[active] += np.where(go_up, hw, -hw)
        now = stop
        means.append(energy.mean())
        errors.append(energy.std() / np.sqrt(energy.size))
    return energy, np.array(means), np.array(errors)


particles = 20000
thermal = rng.gamma(1.5, kT, particles)
lifted = rng.gamma(1.5, kT, particles) + 5 * hw
right_times = np.array([1.0, 5.0, 50.0])
right_E, right_mean, right_err = monte_carlo(lifted, N, N + 1, right_times)
assert abs(right_mean[-1] - 1.5 * kT) < 5 * right_err[-1]
assert kstest(right_E, gamma_law(1.5, scale=kT).cdf).pvalue > 0.001
times = np.array([10.0, 20.0, 50.0, 100.0])
wrong_E, wrong_mean, wrong_err = monte_carlo(thermal, N, N, times)
fast_E, fast_mean, fast_err = monte_carlo(thermal, N + 1, N + 1, [10.0])

# Deterministic evolution of the same thermal start, summed over ladders
nodes, node_weights = np.polynomial.legendre.leggauss(8)
nodes, node_weights = (nodes + 1) / 2, node_weights / 2
master_mean = np.zeros(times.size)
fast_master = norm = 0.0
for x, w in zip(nodes, node_weights):
    E = hw * x**2 + hw * np.arange(110)
    p0 = (2 * hw * x * w * 2 / np.sqrt(np.pi) / kT**1.5
          * np.sqrt(E) * np.exp(-E / kT))
    norm += p0.sum()
    step = expm(10 * generator(E, 1, N, N))
    for i, t in enumerate(times):
        p = np.linalg.matrix_power(step, round(t / 10)) @ p0
        master_mean[i] += E @ p
    fast_master += E @ (expm(10 * generator(E, 1, N + 1, N + 1)) @ p0)
assert abs(norm - 1) < 1e-6
assert np.all(np.abs(wrong_mean - master_mean) < 5 * wrong_err)
assert abs(fast_mean[0] - fast_master) < 5 * fast_err[0]
bound = ((1.5 * kT + hw) ** 1.5 + 1.5 * A * N * hw**2 * times) ** (2 / 3) - hw
assert np.all(master_mean > bound)
s_final = 2.25 * A * N * hw**2 * times[-1]
late_mean = gamma(5 / 3) * s_final ** (2 / 3)
# The tolerance allows for the thermal start and the finite phonon energy.
assert abs(master_mean[-1] / late_mean - 1) < 0.06

# Inelastic acoustic phonons: net cooling power and its simple form
acoustic_eV, sound = 9.0, 9.0e3
acoustic = acoustic_eV * q_e
k_one = np.sqrt(2 * mass * q_e) / hbar
B = acoustic**2 * mass * k_one**3 / (np.pi * density * hbar) / q_e * 1e-12
E_test = 0.3
k_test = k_one * np.sqrt(E_test)
shift = 2 * mass * sound / hbar


def bose_acoustic(y):
    return 1 / np.expm1(hbar * sound * y * k_test / (kT * q_e))


emission = quad(lambda y: y**3 * (bose_acoustic(y) + 1), 1e-9,
                2 - shift / k_test)[0]
absorption = quad(lambda y: y**3 * bose_acoustic(y), 1e-9,
                  2 + shift / k_test)[0]
cooling = (mass * acoustic**2 * k_test**3 / (4 * np.pi * density * hbar)
           * (emission - absorption) / q_e * 1e-12)
cooling_formula = B * (E_test**1.5 - 2 * kT * np.sqrt(E_test))
# The tolerance allows for the high-temperature form of the Bose number.
assert abs(cooling / cooling_formula - 1) < 0.03

# Steady state when correct acoustic exchange joins the optical phonons
fine = hw / 20
E = fine * (np.arange(600) + 0.5)
middle = (E[1:] + E[:-1]) / 2
conductance = kT * B * middle**2 / fine**2
acoustic_matrix = np.zeros((E.size, E.size))
i = np.arange(E.size - 1)
acoustic_matrix[i + 1, i] = (conductance * np.exp(-fine / (2 * kT))
                             / np.sqrt(E[:-1]))
acoustic_matrix[i, i + 1] = (conductance * np.exp(fine / (2 * kT))
                             / np.sqrt(E[1:]))
acoustic_matrix -= np.diag(acoustic_matrix.sum(axis=0))
p_control = stationary(acoustic_matrix + generator(E, 20, N, N + 1))
p_mixed = stationary(acoustic_matrix + generator(E, 20, N, N))
assert abs(E @ p_control / (1.5 * kT) - 1) < 0.01
assert p_mixed[-20:].sum() < 1e-6
mixed_mean = E @ p_mixed
assert mixed_mean > 2 * 1.5 * kT

# Other neglected effects
alpha = 0.5
E = 0.030 + hw * np.arange(110)


def nonparabolic_dos(e):
    return np.sqrt(e * (1 + alpha * e)) * (1 + 2 * alpha * e)


p_par = expm(20 * generator(E, 1, N, N))[:, 0]
p_non = expm(20 * generator(E, 1, N, N, dos=nonparabolic_dos))[:, 0]
assert p_non[-5:].sum() < 1e-4
gap = 1.1
above_gap = np.mean(wrong_E > gap)
above_law = np.exp(-gap**1.5 / s_final)
assert abs(above_gap - above_law) < 0.03
carriers_cm3 = 1e16
states_cm3 = 12 * (mass * kT * q_e / (2 * np.pi * hbar**2)) ** 1.5 * 1e-6
N_hot = 1 / np.expm1(hw * q_e / (const.k * 400))

print(f"lattice temperature {T:.0f} K, kT = {kT:.5f} eV")
print(f"phonon energy = {hw:.3f} eV")
print(f"optical coupling = {coupling_eV_cm:.1e} eV/cm")
print(f"mass density = {density:.0f} kg/m3")
print(f"masses: long {m_long:.2f}, trans {m_trans:.2f}, DOS {m_dos:.4f} m_e")
print(f"Bose number N = {N:.4f}, N+1 = {N+1:.4f}")
print(f"N/(N+1) = {N/(N+1):.4f}, exp(-hw/kT) = {np.exp(-hw/kT):.4f}")
print(f"rate constant A = {A:.3f} 1/(ps sqrt(eV))")
print(f"same constant from box states = {box_rate:.3f} 1/(ps sqrt(eV))")
print(f"power at {E_start:.2f} eV, N twice = {power_wrong:+.5f} eV/ps")
print(f"power at {E_start:.2f} eV, correct = {power_right:+.4f} eV/ps")
print(f"thermal mean 1.5 kT = {1.5*kT:.5f} eV")
print(f"Monte Carlo electrons per run = {particles}")
print(f"correct run: initial mean = {lifted.mean():.4f} eV")
for t, mean, err in zip(right_times, right_mean, right_err):
    print(f"correct, {t:.0f} ps: mean = {mean:.5f} +- {err:.5f} eV")
print(f"wrong runs: initial mean = {thermal.mean():.5f} eV")
for t, mean, err, exact, low in zip(times, wrong_mean, wrong_err,
                                    master_mean, bound):
    print(f"N twice, {t:.0f} ps: MC {mean:.4f} +- {err:.4f}, "
          f"master {exact:.4f}, bound {low:.4f} eV")
print(f"N+1 twice, 10 ps: MC {fast_mean[0]:.4f} +- {fast_err[0]:.4f}, "
      f"master {fast_master:.4f} eV")
print(f"clock ratio (N+1)/N = {(N+1)/N:.3f}")
print(f"s at 100 ps, N twice = {s_final:.4f} eV^1.5")
print(f"late-time law at 100 ps = {late_mean:.4f} eV")
print(f"2/3 kB equivalent of MC mean at 100 ps = "
      f"{wrong_mean[-1]*q_e/(1.5*const.k):.0f} K")
print(f"scaled slope of mean E^1.5 = {u_slope:.4f} (law 2.25)")
print(f"<u^2>/<u>^2 = {u_ratio:.4f} (exponential law 2)")
print(f"scaled late mean / law = {mean_ratio:.4f}")
print(f"capped band {band_top:.1f} eV, N twice: mean = {capped_mean:.4f} eV")
print(f"correct ladder, offset 0.005 eV: mean = {ladder_means[0]:.5f} eV")
print(f"correct ladder, offset 0.030 eV: mean = {ladder_means[1]:.5f} eV")
print(f"acoustic potential = {acoustic_eV:.1f} eV, sound = {sound:.0f} m/s")
print(f"acoustic constant B = {B:.4f} 1/(ps sqrt(eV))")
print(f"acoustic cooling at {E_test:.1f} eV: quadrature {cooling:.5f}, "
      f"formula {cooling_formula:.5f} eV/ps")
print(f"N twice + correct acoustic: steady mean = {mixed_mean:.4f} eV")
print(f"nonparabolicity = {alpha:.1f} 1/eV; start at {E[0]:.3f} eV")
print(f"20 ps, N twice: parabolic {E@p_par:.4f}, "
      f"nonparabolic {E@p_non:.4f} eV")
print(f"fraction above rough gap {gap:.1f} eV at 100 ps: "
      f"MC {above_gap:.4f}, law {above_law:.4f}")
print(f"band-bottom occupation at {carriers_cm3:.0e} cm^-3, 300 K = "
      f"{carriers_cm3/states_cm3:.2e}")
print(f"N at 400 K = {N_hot:.4f}, heating clock x {N_hot/N:.3f}")
print("all good")
```

Running it gives:

```
lattice temperature 300 K, kT = 0.02585 eV
phonon energy = 0.060 eV
optical coupling = 8.0e+08 eV/cm
mass density = 2330 kg/m3
masses: long 0.92, trans 0.19, DOS 0.3214 m_e
Bose number N = 0.1089, N+1 = 1.1089
N/(N+1) = 0.0982, exp(-hw/kT) = 0.0982
rate constant A = 9.415 1/(ps sqrt(eV))
same constant from box states = 9.432 1/(ps sqrt(eV))
power at 1.00 eV, N twice = +0.00369 eV/ps
power at 1.00 eV, correct = -0.5432 eV/ps
thermal mean 1.5 kT = 0.03878 eV
Monte Carlo electrons per run = 20000
correct run: initial mean = 0.3390 eV
correct, 1 ps: mean = 0.13449 +- 0.00057 eV
correct, 5 ps: mean = 0.04016 +- 0.00023 eV
correct, 50 ps: mean = 0.03905 +- 0.00022 eV
wrong runs: initial mean = 0.03882 eV
N twice, 10 ps: MC 0.1747 +- 0.0009, master 0.1737, bound 0.1354 eV
N twice, 20 ps: MC 0.2726 +- 0.0014, master 0.2730, bound 0.2119 eV
N twice, 50 ps: MC 0.4997 +- 0.0024, master 0.5017, bound 0.3959 eV
N twice, 100 ps: MC 0.7928 +- 0.0038, master 0.7965, bound 0.6391 eV
N+1 twice, 10 ps: MC 0.8053 +- 0.0038, master 0.8063 eV
clock ratio (N+1)/N = 10.185
s at 100 ps, N twice = 0.8303 eV^1.5
late-time law at 100 ps = 0.7975 eV
2/3 kB equivalent of MC mean at 100 ps = 6133 K
scaled slope of mean E^1.5 = 2.2492 (law 2.25)
<u^2>/<u>^2 = 2.0012 (exponential law 2)
scaled late mean / law = 0.9989
capped band 3.0 eV, N twice: mean = 1.7994 eV
correct ladder, offset 0.005 eV: mean = 0.02505 eV
correct ladder, offset 0.030 eV: mean = 0.04115 eV
acoustic potential = 9.0 eV, sound = 9000 m/s
acoustic constant B = 0.1206 1/(ps sqrt(eV))
acoustic cooling at 0.3 eV: quadrature 0.01628, formula 0.01641 eV/ps
N twice + correct acoustic: steady mean = 0.2043 eV
nonparabolicity = 0.5 1/eV; start at 0.030 eV
20 ps, N twice: parabolic 0.2681, nonparabolic 0.3729 eV
fraction above rough gap 1.1 eV at 100 ps: MC 0.2481, law 0.2492
band-bottom occupation at 1e+16 cm^-3, 300 K = 3.64e-04
N at 400 K = 0.2127, heating clock x 1.954
all good
```
